# Intersite Hubbard V and Effective Hopping in a Metal–Oxygen Dimer

## 1. A symmetric bond

Consider two orthonormal orbitals, M on a metal atom and O on an oxygen atom, at equal energy. An electron of given spin moves between them through the matrix element $h_{MO}=-t$, with $t>0$. The lower orbital is

$$\phi=\frac{1}{\sqrt2}(\phi_M+\phi_O).$$

The electron has weight $1/2$ on each site. The product of its two amplitudes, the bond order, is $b=1/2$.

The intersite Hubbard term gives each spin the energy $-Vb^2$, with $V\ge 0$. Here that is $-V/4$. An electron confined to one site has $b=0$ and gains nothing. The term therefore rewards sharing. Its derivative, worked out below, changes the matrix element from $-t$ to $-(t+Vb)$, which for this bond is $-(t+V/2)$.

An onsite $U$ on both atoms has the energy $\tfrac U2[n_M(1-n_M)+n_O(1-n_O)]$ per spin. This equals $U/4$ for the shared electron and zero for the confined one. It rewards confinement. What follows treats unequal levels, where the two tendencies compete.

## 2. Where the two terms come from

Let $\hat N_I=\hat n_{I\uparrow}+\hat n_{I\downarrow}$ count the electrons on site $I$, and let $N_I=\langle\hat N_I\rangle$. The dimer holds two electrons, one of each spin. The local interactions are

$$\hat H_{\rm int}=\sum_I U_I\,\hat n_{I\uparrow}\hat n_{I\downarrow}+V\hat N_M\hat N_O .$$

The underlying density functional already contains an average of these interactions. In the fully localized convention this average is taken as

$$E_{\rm dc}=\sum_I \frac{U_I}{2}N_I(N_I-1)+V N_M N_O ,$$

and it is subtracted. Because $\hat n_{I\sigma}^2=\hat n_{I\sigma}$,

$$\hat N_I^2=\hat N_I+2\hat n_{I\uparrow}\hat n_{I\downarrow},\qquad
\hat n_{I\uparrow}\hat n_{I\downarrow}=\tfrac12(\hat N_I^2-\hat N_I).$$

The onsite remainder is therefore

$$\frac{U_I}{2}\left[\langle\hat N_I^2\rangle-N_I-N_I^2+N_I\right]=\frac{U_I}{2}\,{\rm Var}(N_I).$$

For the intersite part, $\hat N_O=2-\hat N_M$ gives

$$V\left[\langle 2\hat N_M-\hat N_M^2\rangle-N_M(2-N_M)\right]=-V\,{\rm Var}(N_M).$$

The two variances are equal, since $\hat N_M+\hat N_O=2$. With $\bar U=(U_M+U_O)/2$,

$$\langle\hat H_{\rm int}\rangle-E_{\rm dc}=(\bar U-V)\,{\rm Var}(N_M).$$

This holds for any two-electron state of the dimer. $U$ charges a price for fluctuations of the site charge, and $V$ lowers that price, turning it into a gain if $V>\bar U$. Hopping needs such fluctuations.

Now restrict the state to a single determinant with one orbital per spin. The two spins are then statistically independent, so the variance is a sum over spins of $n_M(1-n_M)$. For one normalized orbital with amplitudes $\phi_M,\phi_O$,

$$n_M(1-n_M)=n_Mn_O=|\phi_M|^2|\phi_O|^2=|n_{MO}|^2,$$

where the density matrix of one spin is $n_{ij}=\langle c_j^\dagger c_i\rangle=\phi_i\phi_j^*$, and $n_I$ is short for $n_{II}$. This gives the usual form of the correction, per spin:

$$E_{UV}=\sum_I\frac{U_I}{2}n_{II}(1-n_{II})-\frac12\sum_{I\ne J}V\,n_{IJ}n_{JI}.$$

The second sum runs over ordered pairs. The dimer has two of them, MO and OM, so the intersite energy is $-V|n_{MO}|^2$ per spin, with no factor $1/2$ left. The same expression defines the functional for other fillings.

## 3. The derivative

The effective one-electron matrix $h$ is defined by $dE=\mathrm{Tr}(h\,dn)=\sum_{ij}h_{ij}\,dn_{ji}$ for every Hermitian change $dn$. Note the order of the indices: $h_{MO}$ multiplies $dn_{OM}$. For the intersite energy,

$$dE_V=d\left(-V n_{MO}n_{OM}\right)=-V n_{OM}\,dn_{MO}-V n_{MO}\,dn_{OM}.$$

Comparison of coefficients gives

$$h^{V}_{MO}=-V n_{MO},\qquad h^{V}_{OM}=-V n_{OM}.$$

The real and imaginary parts of $dn_{MO}$ are two independent changes, and they fix the two real numbers in $h_{MO}$, so this reading is unique.

A factor of two needs care. If $n_{MO}=b$ is real, the energy is $-Vb^2$ and its derivative is $-2Vb$. That is not $h_{MO}$. Changing $b$ changes both off-diagonal entries of $n$, so the derivative is the sum $h_{MO}+h_{OM}$, and each entry receives $-Vb$.

The onsite part gives

$$h^{U}_{II}=\frac{d}{dn_{II}}\left[\frac{U_I}{2}(n_{II}-n_{II}^2)\right]=U_I\left(\tfrac12-n_{II}\right).$$

It lowers a level that is more than half filled and raises one that is less than half filled. It has no off-diagonal part. Adding the bare element $-t$,

$$h_{MO}=-(t+Vb),\qquad t_{\rm eff}=t+Vb .$$

Hopping is strengthened if $b>0$. The size of $b$ depends in turn on $U$ and $V$, so the state must be found self-consistently.

## 4. The ground state

Let the bare metal level lie above the oxygen level by $\Delta=\varepsilon_M-\varepsilon_O>0$, with the zero of energy midway. The values of $\Delta$ and $t$ are held fixed while $U$ and $V$ change. Any orbital can be written, up to an overall phase, as

$$\phi_M=e^{i\alpha}\sin\frac\theta2,\qquad \phi_O=\cos\frac\theta2,\qquad 0\le\theta\le\pi .$$

Write $c=\cos\theta$ and $s=\sin\theta$. Then

$$n_O-n_M=c,\qquad n_{MO}=\frac s2e^{i\alpha},\qquad n_Mn_O=\frac{s^2}{4}.$$

The bare energy is $\frac\Delta2(n_M-n_O)-t(n_{MO}+n_{OM})$. The energy per spin is therefore

$$E=-\frac\Delta2c-ts\cos\alpha+(\bar U-V)\frac{s^2}{4}.$$

Since $t>0$ and $s\ge0$, the minimum has $\alpha=0$. The bond order is then $b=s/2\ge0$, which is the bonding sign.

Replacing $\theta$ by $\pi-\theta$ reverses $c$ and leaves $s$ unchanged. As $\Delta>0$, the partner with $c>0$ is lower, so the global minimum lies in $0\le\theta\le\pi/2$. The slope there is

$$\frac{dE}{d\theta}=\frac\Delta2s-tc+\frac{\bar U-V}{2}sc .$$

It equals $-t<0$ at $\theta=0$ and $\Delta/2>0$ at $\theta=\pi/2$, so the minimum is inside the interval. Setting the slope to zero and dividing by $sc/2$,

$$\frac{\Delta}{c}-\frac{2t}{s}=V-\bar U. \tag{1}$$

The left side has the derivative

$$\frac{d}{d\theta}\left(\frac\Delta c-\frac{2t}{s}\right)=\frac{\Delta s}{c^2}+\frac{2tc}{s^2}>0 ,$$

and it runs from $-\infty$ to $+\infty$ across the interval. Equation (1) therefore has one root. Raising $V$ raises the right side and moves the root to larger $\theta$. Raising either onsite parameter moves it to smaller $\theta$. Hence $b=s/2$ grows with $V$ and falls with $U$, while the polarization $c$ towards oxygen does the reverse. This is the opposition between sharing and localization.

The rate follows by differentiating (1) with respect to $V$ and using $db/d\theta=c/2$:

$$\frac{db}{dV}=\frac{c/2}{\Delta s/c^2+2tc/s^2},\qquad \frac{dt_{\rm eff}}{dV}=b+V\frac{db}{dV}>0 .$$

The first term in $dt_{\rm eff}/dV$ is the direct effect at fixed density. The second is the response of the density. At the minimum the energy is stationary in $\theta$, so the response drops out of the energy derivative: $dE/dV=-b^2$ per spin.

## 5. Same density, different gap

From Section 3, the splitting of the effective levels is

$$\Delta_{\rm eff}=\Delta+U_M\left(\tfrac12-n_M\right)-U_O\left(\tfrac12-n_O\right).$$

With $n_M=(1-c)/2$ and $n_O=(1+c)/2$, the brackets are $c/2$ and $-c/2$, so

$$\Delta_{\rm eff}=\Delta+\bar Uc,\qquad t_{\rm eff}=t+\frac{Vs}{2}.$$

A two-level matrix with splitting $\Delta_{\rm eff}$ and hopping $t_{\rm eff}$ has the gap $G=\sqrt{\Delta_{\rm eff}^2+4t_{\rm eff}^2}$. Its lower orbital obeys $\Delta_{\rm eff}=Gc$ and $2t_{\rm eff}=Gs$. Dividing by $c$ and $s$,

$$G=\frac\Delta c+\bar U=\frac{2t}{s}+V. \tag{2}$$

The equality of the two forms is equation (1), which confirms that the minimizing orbital is the lower eigenvector of its own effective matrix.

The density depends on $U$ and $V$ through $\bar U-V$ alone, but the gap does not. If $V$ rises at fixed $\bar U$, then $c$ falls and the first form of (2) shows that $G$ grows. If $\bar U$ rises at fixed $V$, then $s$ falls and the second form shows that $G$ grows again. For $\Delta>0$ the two parameters oppose each other in the charge distribution and act together on the orbital gap. Their shares can be very unequal. Raising $\bar U$ and $V$ by the same amount leaves $\theta$ fixed and raises $G$ by that amount, so $dG/dV+dG/d\bar U=1$. In a weak bond nearly all of this comes from $\bar U$. At $\Delta=0$ one parameter drops out: $G=2t+V$ below the threshold of Section 6 and $G=\bar U$ above it. A pair $(U,V)$ adjusted to a gap alone can therefore leave the bond order wrong.

Equation (2) also gives the enhancement. From $2t_{\rm eff}=Gs$ and $2t=(G-V)s$,

$$\frac{t_{\rm eff}}{t}=\frac{G}{G-V}. \tag{3}$$

## 6. Two limits

**Weak bond.** Let $t\to0$ with $\Delta+\bar U>V$. Then $\theta\to0$ and $c\to1$, and (1) becomes $2t/s\to\Delta+\bar U-V$. Thus

$$b\to\frac{t}{\Delta+\bar U-V},\qquad \frac{t_{\rm eff}}{t}\to1+\frac{V}{\Delta+\bar U-V}=\frac{\Delta+\bar U}{\Delta+\bar U-V}.$$

The gain $Vb$ vanishes with $t$, but the relative gain stays finite. If $V>\Delta+\bar U$, equation (1) has instead a root with finite $s$ as $t\to0$, at $c=\Delta/(V-\bar U)$. The functional then makes a bond between atoms that have no bare coupling. Such a $V$ is outside the useful range of the model.

**Equal levels.** Let $\Delta=0$. Then $E=-ts+(\bar U-V)s^2/4$ with $0\le s\le1$, and

$$\frac{dE}{ds}=-t+\frac{\bar U-V}{2}s .$$

If $\bar U-V\le2t$, the slope is negative for all $s<1$ and the electron is shared equally, $s=1$. If

$$\bar U>2t+V,$$

the minimum moves to $s=2t/(\bar U-V)<1$, and the electron of each spin leans to one side. $V$ raises the threshold for localization by its own value.

For $\bar U=5$ eV, $t=2$ eV and $V=0$, the threshold is 4 eV. It is exceeded, so $s=4/5$ and $|c|=0.6$. With $V=1.5$ eV the threshold is 5.5 eV and the polarization vanishes.

Above the threshold, both spins may lean to the same site or to opposite sites. With $\Delta$ and $t$ fixed, the energy is a sum over independent spins, so these choices cost the same. The Coulomb energy in the underlying functional has to decide between a charge imbalance and a spin imbalance.

## 7. When hopping is not strengthened

Let the bonding and antibonding orbitals of one spin have occupations $f_1$ and $f_2$. The two orbitals are orthogonal, so their contributions to $n_{MO}$ are $+s/2$ and $-s/2$, and

$$b=(f_1-f_2)\frac s2 .$$

If both orbitals are full or both are empty, $b=0$ and $V$ leaves the hopping alone. If the antibonding orbital is the fuller one, $b<0$ and $V$ weakens the hopping.

Now add a third electron to the dimer. In its spin channel both orbitals are full, so that channel loses the whole enhancement. The other channel still holds one electron and keeps $b>0$. The strengthening thus belongs to a partly filled bond with bonding sign, not to every metal–oxygen pair. The example does not describe an electron trapped in TiO₂. Such an electron enters mainly a titanium $d$ orbital of $t_{2g}$ type, which has little $\sigma$ overlap with oxygen, so the $\sigma$ antibonding orbital stays empty. That orbital is $\pi$ antibonding with oxygen, so a loss of this kind would concern the weaker $\pi$ bonds, which these parameters do not describe.

## 8. A bond with round parameters

Take $\Delta=4$ eV, $t=2$ eV, $U_M=4$ eV, $U_O=0$ and $V=1$ eV, so that $\bar U=2$ eV. Equation (1) gives $\theta=40.0^\circ$, hence $c=0.766$ and $s=0.643$. The two terms are

$$\frac{4}{0.766}=5.22\ {\rm eV},\qquad\frac{4}{0.643}=6.22\ {\rm eV},$$

and their difference is $-1.00$ eV $=V-\bar U$. A direct minimization of the energy over complex orbitals gives $n_M=0.117$ and $n_O=0.883$, whose difference is again $0.766$. Then

$$t_{\rm eff}=2+1\times0.321=2.32\ {\rm eV},\qquad \Delta_{\rm eff}=4+2\times0.766=5.53\ {\rm eV},$$

and $G=5.22+2=7.22$ eV. The hopping gain of $0.321$ eV is $5.15\times10^{-20}$ J, or 16% of $t$. With $\Delta$ and $t$ fixed, the four combinations compare as follows, with energies in eV.

| Terms | $b$ | $c$ | $t_{\rm eff}$ | $\Delta_{\rm eff}$ | $G$ |
|---|---|---|---|---|---|
| neither | 0.354 | 0.707 | 2.00 | 4.00 | 5.66 |
| $U$ | 0.290 | 0.815 | 2.00 | 5.63 | 6.91 |
| $V$ | 0.383 | 0.643 | 2.38 | 4.00 | 6.22 |
| both | 0.321 | 0.766 | 2.32 | 5.53 | 7.22 |

$U$ alone lowers the bond order by 0.064, and adding $V$ restores half of that. Raising $V$ to 2 eV makes $V=\bar U$. The bond order then returns to its uncorrected value of 0.354, yet the gap is 7.66 eV, which is 2 eV above the uncorrected one. Equation (2) requires this, since $c$ is back at its old value and $\bar U$ is added.

Summed over both spins, the onsite energy is $2\bar Ub^2=0.41$ eV and the intersite energy is $-2Vb^2=-0.21$ eV. The slope is $dt_{\rm eff}/dV=0.3214+0.0325=0.3539$, so nine tenths of it is the direct effect.

Near a defect a bond may be stretched. Halving $t$ to 1 eV, with all else fixed, gives $b=0.188$ and a gain of 0.19 eV. The absolute gain falls, while the ratio $t_{\rm eff}/t$ rises from 1.16 to 1.19, towards the weak-bond value $6/5$. The reason lies in (1) and (3): a smaller $t$ gives a smaller $\theta$, hence a larger $c$ and a smaller $G$, and $G/(G-V)$ grows as $G$ falls. In a real stretched bond $V$ would also change.

## 9. The dimer beside a real oxide

The parameters are rough values in the regime of a titanium–oxygen $\sigma$ bond in TiO₂, a resistive-memory oxide. The bond length is set to 0.195 nm for the estimates below. The gap of 7.2 eV is far from the band gap of TiO₂, which is roughly 3 eV. The dimer has one $\sigma$ bond, whereas the band edges of the solid come mainly from nonbonding oxygen $p$ states and from more weakly coupled titanium $d$ states, both broadened into bands. The assumption most plainly broken is that of a single neighbour. With four equal oxygen neighbours around one metal orbital, and the same $t$ and $V$ on each bond, the bond order per bond falls to 0.218, and the hopping gain falls from 0.32 to 0.22 eV. Here each spin fills four of the five orbitals. The metal orbital couples, with hopping $2t$, to one normalized combination of the four oxygen orbitals, in which each has amplitude $1/2$. The bond order with that combination is 0.436, and each single bond carries half of it.

Other omissions can be sized for the same dimer:

- **Charge response.** $\Delta$ was held fixed, but the underlying functional reacts when charge moves. Suppose the metal level rises by 5 eV per electron added to the metal, measured from the density without $U$ and $V$. The bond order becomes 0.331 instead of 0.321.
- **Correlation.** Minimizing the energy of Section 2 over all two-electron states with zero spin projection, instead of one determinant, gives $b=0.322$ and lowers the energy by 0.003 eV. This covers correlation within the two orbitals and these interactions.
- **Vibration.** For masses of 47.9 and 16.0 u, a vibrational quantum of 0.06 eV and 400 K, a harmonic bond length has an rms spread of 0.0064 nm. If $t$ varies as the power $-3.5$ of the length, its spread is $3.5\times2\times0.0064/0.195=0.23$ eV. This is comparable with the gain from $V$, but it has both signs, whereas the gain is a shift.
- **Field.** A field of 5 MV/cm along the bond shifts $\Delta$ by 0.0975 eV if it is unscreened. An applied field of this size lies above the usual breakdown field of TiO₂, but the local field at a bond can exceed the applied one, so the figure sets a scale and not a bound. The shift is proportional to the local field. The bond order becomes 0.317 or 0.326, depending on the sense of the field.
- **Temperature.** At 400 K, $k_BT=0.034$ eV. With the chemical potential at midgap, the relative loss of $b$ is of order $10^{-45}$, which is negligible.

For this set of numbers the number of neighbours matters most for the mean gain, and vibration can cancel the gain in a single bond at a given instant, though with the spread above $t_{\rm eff}$ falls below the bare 2 eV only about 8% of the time. The choice $U_O=0$ also counts. Since the density depends on $\bar U-V$, putting 2 eV on oxygen has the same effect as raising $U_M$ by 2 eV: the bond order falls to 0.290 and the hopping gain to 0.29 eV. With 8 eV on oxygen the gain would be 0.21 eV, slightly below the value found with four neighbours and $U_O=0$. If each change is made alone, going from one neighbour to this cluster of four therefore matters more than $U_O$ only while $U_O$ stays below about 7.5 eV. In a solid each oxygen is shared as well: in a square MO₂ lattice with the same parameters, where each oxygen joins two metal atoms, the bond order falls further to 0.206, and the crossover lies above 8 eV.

## Values computed for the example and the checks

```
Inputs: delta=4.0 t=2.0 U_M=4.0 U_O=0.0 V=1.0 eV
Mean onsite U_bar = 2.00 eV; length = 0.195 nm
Columns: b, n_O-n_M, t_eff, delta_eff, gap (last three eV)
neither  0.3536 0.7071 2.0000 4.0000 5.6569
U only   0.2896 0.8152 2.0000 5.6304 6.9067
V only   0.3830 0.6429 2.3830 4.0000 6.2221
U and V  0.3214 0.7660 2.3214 5.5320 7.2221
U and V: theta = 40.006 degrees
U and V: n_M = 0.1170, n_O = 0.8830
Hopping gain V*b = 0.3214 eV = 5.150e-20 J
Enhancement t_eff/t = 1.1607
U energy, both spins = 0.4133 eV
V energy, both spins = -0.2066 eV
Slope db/dV = 0.03247 per eV
Slope dt_eff/dV = 0.3539
b with V+1 eV = 0.3536, gap = 7.6569 eV
b with U_M+2 eV = 0.2896, gap = 7.9067 eV
b with both raised = 0.3214
Stretched bond t = 1.00 eV: b = 0.1881
Stretched bond: V*b = 0.1881 eV, t_eff/t = 1.1881
Weak bond t = 0.02 eV: t_eff/t = 1.2000
Weak-bond limit of t_eff/t = 1.2000
Resonance, U_bar = 5.0 eV, t = 2.0 eV:
  V = 0: |n_O-n_M| = 0.6000, threshold 4.00 eV
  V = 1.5 eV: |n_O-n_M| = 0.0000, threshold 5.50 eV
Antibonding orbital occupied: t_eff = 1.6464 eV
Both orbitals filled: t_eff = 2.0000 eV
Neglected effects, for the U and V case:
Correlated b = 0.3223 (one determinant 0.3214)
Correlation energy = -0.0032 eV
Charge response 5.0 eV per electron: b = 0.3307
4 oxygen neighbours: b per bond = 0.2180, V*b = 0.2180 eV
Vibration input: quantum 0.06 eV, exponent 3.5
Vibration masses: 47.9 u and 16.0 u
Vibration at 400 K: rms = 0.00643 nm
Vibration: rms spread of t = 0.231 eV
Field 5.0 MV/cm: level shift = 0.0975 eV
Field along either sense: b = 0.3173, 0.3256
kT at 400 K = 0.0345 eV
Thermal relative loss of b = 6.4e-46
```
